**Two-wave interference and the dense half-pitch limit**

The program tests the limiting pitch λ/(2NA) and half-pitch λ/(4NA), where λ is the vacuum wavelength and NA = n sin θ for refractive index n and wave angle θ. It asserts that time-averaged vector fields have this period in water and resist, and that TM light has signed visibility cos 2θ. Images of random masks under random illumination contain no harmonics above 2NA/λ and never exceed the allowed number of lines; the most found was 6, against a bound of 10 that the two-wave image reaches. Two shifted exposures in a quadratic resist, or a response that switches twice, give 20 lines in the same span. Searches for the onset of modulation give a smallest mask-opening pitch of 142.963 nm for a binary mask lit on axis, and 71.481 nm for tilted light or an alternating phase mask. For λ = 193 nm and NA = 1.35 the limiting half-pitch is 35.741 nm. At a half-pitch of 38 nm, the modelled mask, defocus and blur losses leave a TE visibility of 0.8795.

## Verification by program

```python
"""Resolution limit of projection lithography.

Result under test: two plane waves at angles +theta and -theta give an
energy-density period wavelength/(2 NA), NA = n sin(theta), and no single
exposure with a resist that switches once with dose prints more than one
line per wavelength/(2 NA) on average over a full image period. The dense
half-pitch limit is wavelength/(4 NA).

Symbols: u = n sin(angle) is a direction in the pupil, |u| <= NA passes;
s is the source direction, with no tilt along the lines;
TE has E along the lines, TM has E in the plane
of incidence. Lengths are in nm at wafer scale. Process data are rough.
"""
import numpy as np
from scipy import constants, integrate, optimize

WAVELENGTH = 193.0
NA = 1.35
N_WATER = 1.44
N_RESIST = 1.70
K0 = 2 * np.pi / WAVELENGTH
LIMIT_PITCH = WAVELENGTH / (2 * NA)


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


def field_energy(x, n, polarization, z=0.0, reflected=0.0):
    """Time average of the squared real field of the two waves."""
    x = np.atleast_1d(np.asarray(x, dtype=float))
    sine = NA / n
    cosine = np.sqrt(1 - sine**2)
    time_phase = 2 * np.pi * np.arange(16) / 16
    field = np.zeros((3, 16, x.size))
    for side in (1, -1):
        if polarization == "TE":
            direction = np.array([0.0, 1.0, 0.0])
        else:
            direction = np.array([cosine, 0.0, -side * sine])
        for travel, amplitude in ((1, 1.0), (-1, reflected)):
            phase = K0 * n * (side * sine * x + travel * cosine * z)
            wave = amplitude * np.cos(phase[None, :] - time_phase[:, None])
            field += direction[:, None, None] * wave
    return (field**2).sum(axis=0).mean(axis=0)


def measured_period(n, polarization, z=0.0, reflected=0.0):
    """Distance between alternate extrema of the energy density."""
    def slope(x):
        step = 0.01
        high = field_energy(x + step, n, polarization, z, reflected)
        low = field_energy(x - step, n, polarization, z, reflected)
        return float((high - low)[0])
    grid = np.linspace(5, 200, 400)
    values = np.array([slope(x) for x in grid])
    places = np.where(values[:-1] * values[1:] < 0)[0][:3]
    roots = [optimize.brentq(slope, grid[i], grid[i + 1]) for i in places]
    return roots[2] - roots[0]


def signed_visibility(n, polarization):
    half = measured_period(n, polarization) / 2
    first, second = field_energy([0.0, half], n, polarization)
    return (first - second) / (first + second)


def abbe_image(x, frequencies, amplitudes, sources, defocus=0.0):
    """Sum the intensities made by separate source directions (TE)."""
    total = np.zeros(len(x))
    for s in sources:
        u = s + WAVELENGTH * frequencies
        passed = np.abs(u) <= NA * (1 + 1e-12)
        phase = K0 * defocus * np.sqrt(N_WATER**2 - u[passed]**2)
        weights = amplitudes[passed] * np.exp(1j * phase)
        waves = np.exp(2j * np.pi * np.outer(frequencies[passed], x))
        total += np.abs(weights @ waves)**2
    return total / len(sources)


ORDERS = np.arange(-9, 10)


def mask_amplitudes(kind):
    """Fourier coefficients from the sampled mask transmission."""
    xi = (np.arange(720) + 0.5) / 720 - 0.5
    if kind == "alternating":
        mask = (1.0 * (np.abs(xi + 0.25) < 0.125)
                - 1.0 * (np.abs(xi - 0.25) < 0.125))
    else:
        dark = 0.0 if kind == "binary" else -np.sqrt(0.06)
        mask = np.where(np.abs(xi) < 0.25, 1.0, dark)
    return np.exp(-2j * np.pi * np.outer(ORDERS, xi)) @ mask / xi.size


MASKS = {k: mask_amplitudes(k) for k in ("binary", "attenuated", "alternating")}


def grating_image(pitch, kind, sources, defocus=0.0):
    mask_period = 2 * pitch if kind == "alternating" else pitch
    x = np.arange(64) * mask_period / 64
    return abbe_image(x, ORDERS / mask_period, MASKS[kind], sources, defocus)


def smallest_pitch(kind, source):
    """Bisection for the onset of any image modulation."""
    low, high = 0.6 * LIMIT_PITCH, 2.9 * LIMIT_PITCH
    assert np.ptp(grating_image(low, kind, [source])) < 1e-6
    assert np.ptp(grating_image(high, kind, [source])) > 1e-6
    for _ in range(40):
        middle = (low + high) / 2
        if np.ptp(grating_image(middle, kind, [source])) > 1e-6:
            high = middle
        else:
            low = middle
    return high


def harmonic_visibility(image):
    spectrum = np.abs(np.fft.rfft(image))
    return 2 * spectrum[1] / spectrum[0]


def count_lines(signal, level):
    above = signal > level
    return int(np.sum(above & ~np.roll(above, 1)))


# Two-wave period in liquid and resist, both polarizations, with reflection.
period_water = measured_period(N_WATER, "TE")
period_resist = measured_period(N_RESIST, "TE")
reflection = np.sqrt(0.01)
period_reflected = measured_period(N_RESIST, "TE", 20.0, reflection)
for period in (period_water, period_resist, period_reflected,
               measured_period(N_RESIST, "TM")):
    assert abs(period - LIMIT_PITCH) < 1e-6

theta_water = np.arcsin(NA / N_WATER)
theta_resist = np.arcsin(NA / N_RESIST)
te_visibility = signed_visibility(N_RESIST, "TE")
tm_water = signed_visibility(N_WATER, "TM")
tm_resist = signed_visibility(N_RESIST, "TM")
assert abs(te_visibility - 1) < 1e-8
assert abs(tm_water - np.cos(2 * theta_water)) < 1e-8
assert abs(tm_resist - np.cos(2 * theta_resist)) < 1e-8
ends = (field_energy([0.0, LIMIT_PITCH / 2], N_RESIST, "TE")
        + field_energy([0.0, LIMIT_PITCH / 2], N_RESIST, "TM"))
unpolarized = (ends[0] - ends[1]) / ends.sum()
assert abs(unpolarized - (1 + np.cos(2 * theta_resist)) / 2) < 1e-8

depth = np.linspace(0, 200, 4001)
standing = field_energy(np.zeros(depth.size), N_RESIST, "TE", depth, reflection)
swing = np.ptp(standing) / (standing.max() + standing.min())
assert abs(swing - 2 * reflection / (1 + reflection**2)) < 1e-5

# Random masks and sources: band limit and number of printed lines.
rng = np.random.default_rng(7)
span = 10.5 * LIMIT_PITCH
highest = int(np.floor(2 * NA * span / WAVELENGTH))
x_span = np.arange(512) * span / 512
orders_random = np.arange(-40, 41)
largest_outside = largest_at_edge = 0.0
most_lines = 0
for _ in range(80):
    amplitudes = rng.normal(size=81) + 1j * rng.normal(size=81)
    sources = rng.uniform(-1.5 * NA, 1.5 * NA, rng.integers(1, 13))
    image = abbe_image(x_span, orders_random / span, amplitudes, sources)
    spectrum = np.abs(np.fft.rfft(image)) / np.sum(image)
    largest_outside = max(largest_outside, spectrum[highest + 1:].max())
    largest_at_edge = max(largest_at_edge, spectrum[highest])
    for level in np.linspace(image.min(), image.max(), 62)[1:-1]:
        most_lines = max(most_lines, count_lines(image, level))
assert largest_outside < 1e-12
assert largest_at_edge > 1e-3
assert most_lines <= highest

# Two-wave image reaches the bound; other responses can exceed it.
pair = np.array([-5, 5]) / span
dose_a = abbe_image(x_span, pair, np.array([1.0, 1.0]), [0.0])
dose_b = abbe_image(x_span + span / 20, pair, np.array([1.0, 1.0]), [0.0])
lines_single = count_lines(dose_a, dose_a.mean())
lines_squared = count_lines(dose_a**2, np.mean(dose_a**2))
two_quadratic = dose_a**2 + dose_b**2
lines_two_quadratic = count_lines(two_quadratic, two_quadratic.mean())
window = np.exp(-(dose_a / dose_a.mean() - 1)**2)
lines_window = count_lines(window, window.mean())
assert lines_single == lines_squared == highest
assert lines_two_quadratic == lines_window == 2 * highest
assert np.ptp(dose_a + dose_b) < 1e-10

# Smallest mask-opening pitches for three ways of illuminating a grating.
onset_axis = smallest_pitch("binary", 0.0)
onset_tilted = smallest_pitch("binary", NA)
onset_alternating = smallest_pitch("alternating", 0.0)
assert abs(onset_axis / (WAVELENGTH / NA) - 1) < 1e-6
assert abs(onset_tilted / LIMIT_PITCH - 1) < 1e-6
assert abs(onset_alternating / LIMIT_PITCH - 1) < 1e-6
for s in np.linspace(-2 * NA, 2 * NA, 201):
    assert np.ptp(grating_image(0.99 * LIMIT_PITCH, "binary", [s])) < 1e-10

# A real pitch: usable source width, order imbalance and defocus.
half_pitch = 38.0
pitch = 2 * half_pitch
pole_width = 2 * NA - WAVELENGTH / pitch
scan = np.linspace(0, NA, 2001)
active = [np.ptp(grating_image(pitch, "binary", [s])) > 1e-6 for s in scan]
assert abs(np.sum(active) * (scan[1] - scan[0]) - pole_width) < 0.002

centre = WAVELENGTH / (2 * pitch)
visibility = {}
for kind, dark in (("binary", 0.0), ("attenuated", -np.sqrt(0.06))):
    visibility[kind] = harmonic_visibility(grating_image(pitch, kind, [centre]))
    a, b = (1 + dark) / 2, (1 - dark) / np.pi
    assert abs(visibility[kind] - 2 * a * b / (a**2 + b**2)) < 1e-4

defocus = 50.0
focused = grating_image(pitch, "attenuated", [centre])
shifted = grating_image(pitch, "attenuated", [centre], defocus)
assert np.max(np.abs(focused - shifted)) < 1e-10
pole = centre + pole_width * ((np.arange(200) + 0.5) / 200 - 0.5)
pole_focused = harmonic_visibility(grating_image(pitch, "attenuated", pole))
pole_defocused = harmonic_visibility(
    grating_image(pitch, "attenuated", pole, defocus))
defocus_factor = pole_defocused / pole_focused


def order_phase(offset):
    return K0 * defocus * (np.sqrt(N_WATER**2 - (centre + offset)**2)
                           - np.sqrt(N_WATER**2 - (centre - offset)**2))


phase_average = integrate.quad(lambda d: np.cos(order_phase(d)),
                               -pole_width / 2, pole_width / 2)[0] / pole_width
assert abs(defocus_factor - phase_average) < 1e-4

# Linear Gaussian resist blur.
blur = 5.0


def blur_factor(period):
    def integrand(v):
        return (np.exp(-v**2 / (2 * blur**2)) * np.cos(2 * np.pi * v / period)
                / (blur * np.sqrt(2 * np.pi)))
    return integrate.quad(integrand, -10 * blur, 10 * blur)[0]


for period in (LIMIT_PITCH, pitch):
    formula = np.exp(-2 * np.pi**2 * blur**2 / period**2)
    assert abs(blur_factor(period) - formula) < 1e-8
total_visibility = visibility["attenuated"] * defocus_factor * blur_factor(pitch)

# Width at a raised threshold, log-slope and response to a dose change.
x_fine = (np.arange(200000) + 0.5) * LIMIT_PITCH / 200000
two_wave = field_energy(x_fine, N_RESIST, "TE")
narrow_width = LIMIT_PITCH * np.mean(two_wave / two_wave.mean() > 1.5)
assert abs(narrow_width - LIMIT_PITCH / np.pi * np.arccos(0.5)) < 0.002


def final_image(x):
    return 1 + total_visibility * np.cos(2 * np.pi * x / pitch)


edge = pitch / 4
log_slope = half_pitch * abs(np.log(final_image(edge + 1e-4))
                             - np.log(final_image(edge - 1e-4))) / 2e-4
assert abs(log_slope - np.pi * total_visibility) < 1e-6
dose_change = 0.01
new_edge = optimize.brentq(
    lambda x: (1 + dose_change) * final_image(x) - 1, 0, pitch / 2)
width_change = 2 * new_edge - half_pitch
linear_change = dose_change * pitch / (np.pi * total_visibility)
assert abs(width_change / linear_change - 1) < 0.02

# Photon noise in a square with the side of one line. The path angle is that
# of the full NA, steeper than for the example pitch; reflection at the resist
# surface is neglected.
dose = 30.0
absorption = 1.2
thickness = 100.0
absorbed = 1 - np.exp(-absorption * thickness / 1000 / np.cos(theta_resist))
photon_energy = constants.h * constants.c / (WAVELENGTH * 1e-9)
photons = dose * 10 * (half_pitch * 1e-9)**2 / photon_energy * absorbed
noise = 100 / np.sqrt(photons)
counts = rng.poisson(photons, 20000)
assert abs(100 * counts.std() / counts.mean() / noise - 1) < 0.03

show("Wavelength", WAVELENGTH, "nm", 1)
show("Numerical aperture", NA, "", 2)
show("Water index", N_WATER, "", 2)
show("Resist index", N_RESIST, "", 2)
show("Angle in water", np.degrees(theta_water), "deg", 2)
show("Angle in resist", np.degrees(theta_resist), "deg", 2)
show("Measured period in water", period_water, "nm")
show("Measured period in resist", period_resist, "nm")
show("Limiting half-pitch", LIMIT_PITCH / 2, "nm")
show("TE visibility in resist", te_visibility)
show("TM signed visibility in water", tm_water)
show("TM signed visibility in resist", tm_resist)
show("Visibility, equal TE and TM, in resist", unpolarized)
show("Random-image span / limiting pitch", span / LIMIT_PITCH, "", 1)
print("Highest allowed harmonic in span:", highest)
print("Most lines found in random images:", most_lines)
print("Lines, single two-wave exposure:", lines_single)
print("Lines, same exposure squared:", lines_squared)
print("Lines, two shifted quadratic exposures:", lines_two_quadratic)
print("Lines, response switching twice:", lines_window)
show("Smallest opening pitch, binary mask on axis", onset_axis, "nm")
show("Smallest pitch, binary mask tilted", onset_tilted, "nm")
show("Smallest pitch, alternating mask", onset_alternating, "nm")
show("Example half-pitch", half_pitch, "nm", 1)
show("Example half-pitch * NA / wavelength", half_pitch * NA / WAVELENGTH)
show("Pole centre s", centre, "", 4)
show("Usable pole width in s", pole_width, "", 4)
show("Usable pole width / NA", pole_width / NA, "", 4)
show("Visibility, binary mask", visibility["binary"], "", 4)
show("Visibility, 6% attenuated mask", visibility["attenuated"], "", 4)
show("Defocus in water", defocus, "nm", 1)
show("Defocus factor, full pole width in s", defocus_factor, "", 4)
show("Resist blur sigma", blur, "nm", 1)
show("Blur factor at limiting pitch", blur_factor(LIMIT_PITCH), "", 4)
show("Blur factor at example pitch", blur_factor(pitch), "", 4)
show("Combined TE visibility", total_visibility, "", 4)
show("Normalized log-slope", log_slope)
show("Dose increase", 100 * dose_change, "%", 1)
show("Bright-width change", width_change, "nm")
show("Bright width at 1.5 mean, limiting pitch", narrow_width, "nm", 2)
show("Substrate power reflectance", 100 * reflection**2, "%", 1)
show("Depth modulation by reflection", swing)
show("Incident dose", dose, "mJ/cm2", 1)
show("Resist absorption coefficient", absorption, "1/um", 1)
show("Resist thickness", thickness, "nm", 1)
show("Absorbed fraction, path angle at full NA", absorbed)
show("Photon energy", photon_energy / constants.e, "eV")
print(f"Absorbed photons per 38 nm square, path angle at full NA: {photons:.3g}")
show("Relative photon noise, same square and angle", noise, "%")
for name, wave, aperture in (("Dry ArF", 193.0, 0.93),
                             ("EUV", 13.5, 0.33), ("EUV", 13.5, 0.55)):
    show(f"{name}, {wave} nm, NA {aperture}: half-pitch limit",
         wave / (4 * aperture), "nm", 2)
print("PASS")
```

It prints:

```
Wavelength: 193.0 nm
Numerical aperture: 1.35
Water index: 1.44
Resist index: 1.70
Angle in water: 69.64 deg
Angle in resist: 52.57 deg
Measured period in water: 71.481 nm
Measured period in resist: 71.481 nm
Limiting half-pitch: 35.741 nm
TE visibility in resist: 1.000
TM signed visibility in water: -0.758
TM signed visibility in resist: -0.261
Visibility, equal TE and TM, in resist: 0.369
Random-image span / limiting pitch: 10.5
Highest allowed harmonic in span: 10
Most lines found in random images: 6
Lines, single two-wave exposure: 10
Lines, same exposure squared: 10
Lines, two shifted quadratic exposures: 20
Lines, response switching twice: 20
Smallest opening pitch, binary mask on axis: 142.963 nm
Smallest pitch, binary mask tilted: 71.481 nm
Smallest pitch, alternating mask: 71.481 nm
Example half-pitch: 38.0 nm
Example half-pitch * NA / wavelength: 0.266
Pole centre s: 1.2697
Usable pole width in s: 0.1605
Usable pole width / NA: 0.1189
Visibility, binary mask: 0.9060
Visibility, 6% attenuated mask: 0.9988
Defocus in water: 50.0 nm
Defocus factor, full pole width in s: 0.9591
Resist blur sigma: 5.0 nm
Blur factor at limiting pitch: 0.9079
Blur factor at example pitch: 0.9181
Combined TE visibility: 0.8795
Normalized log-slope: 2.763
Dose increase: 1.0 %
Bright-width change: 0.272 nm
Bright width at 1.5 mean, limiting pitch: 23.83 nm
Substrate power reflectance: 1.0 %
Depth modulation by reflection: 0.198
Incident dose: 30.0 mJ/cm2
Resist absorption coefficient: 1.2 1/um
Resist thickness: 100.0 nm
Absorbed fraction, path angle at full NA: 0.179
Photon energy: 6.424 eV
Absorbed photons per 38 nm square, path angle at full NA: 7.54e+04
Relative photon noise, same square and angle: 0.364 %
Dry ArF, 193.0 nm, NA 0.93: half-pitch limit: 51.88 nm
EUV, 13.5 nm, NA 0.33: half-pitch limit: 10.23 nm
EUV, 13.5 nm, NA 0.55: half-pitch limit: 6.14 nm
PASS
```
